# Apparent switching thresholds of a memristive cell with series resistance: a program that tests the result

```python
"""
Apparent switching thresholds of a bipolar resistive memory cell in series
with a resistor.  Result under test:
    U_app = V_th * (1 + Rs / R_before)
U_app    : source voltage magnitude at which switching begins
V_th     : intrinsic threshold magnitude, measured across the device itself
Rs       : series resistance
R_before : device resistance before switching (RH for set, RL for reset)
For RL = 1, RH = 100, Rs = 1 kOhm and V_th = 1 V this gives 1.01 V and 2 V.
Units: V, kOhm, mA, mW, ns, pF (kOhm * pF = ns).
"""
import numpy as np
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

RL, RH, RS, VTH = 1.0, 100.0, 1.0, 1.0


def apparent(v_th, r_before, r_series):
    return v_th * (1 + r_series / r_before)


def solve_circuit(source, r_device, r_series):
    """Device voltage and current from the two linear circuit equations."""
    matrix = np.array([[1.0, r_series], [1.0, -r_device]])
    return np.linalg.solve(matrix, np.array([source, 0.0]))


def sweep_cycle(r_low, r_high, r_series, v_set, v_reset, step=0.0005):
    """Triangular bipolar sweep of an abrupt two-state device."""
    up = np.arange(0, 6001) * step
    source_values = np.concatenate([up, up[::-1], -up, -up[::-1]])
    state_low, events = False, []
    for source in source_values:
        v, _ = solve_circuit(source, r_low if state_low else r_high, r_series)
        if not state_low and v >= v_set:
            state_low = True
            events.append(("set", source))
        elif state_low and v <= -v_reset:
            state_low = False
            events.append(("reset", source))
    return events


print("Inputs: RL = %.0f kOhm, RH = %.0f kOhm, Rs = %.0f kOhm, V_th = %.0f V"
      % (RL, RH, RS, VTH))

# Abrupt device: switching points found by sweeping the source.
STEP = 0.0005
cases = [(RL, RH, RS, VTH, VTH), (RL, RH, 0.0, VTH, VTH),
         (2.0, 50.0, 3.0, 0.8, 0.6), (5.0, 20.0, 2.0, 1.2, 0.9)]
print("Sweep step: %.1f mV" % (1000 * STEP))
for r_low, r_high, r_series, v_set, v_reset in cases:
    events = sweep_cycle(r_low, r_high, r_series, v_set, v_reset, STEP)
    assert [name for name, _ in events] == ["set", "reset"]
    found_set, found_reset = events[0][1], -events[1][1]
    assert abs(found_set - apparent(v_set, r_high, r_series)) <= 1.01 * STEP
    assert abs(found_reset - apparent(v_reset, r_low, r_series)) <= 1.01 * STEP
    print("Sweep RL=%g RH=%g Rs=%g kOhm, Vset=%g Vreset=%g V: %.4f, %.4f V"
          % (r_low, r_high, r_series, v_set, v_reset, found_set, found_reset))

u_set, u_reset = apparent(VTH, RH, RS), apparent(VTH, RL, RS)
assert abs(u_set - 1.01) < 1e-12 and abs(u_reset - 2.0) < 1e-12
print("Formula: apparent set = %.2f V, reset magnitude = %.2f V"
      % (u_set, u_reset))
for label, source, before, after in [("set", u_set, RH, RL),
                                     ("reset", u_reset, RL, RH)]:
    v0, i0 = solve_circuit(source, before, RS)
    v1, i1 = solve_circuit(source, after, RS)
    assert abs(v0 - VTH) < 1e-12
    print("%s, before: device %.4f V, series drop %.4f V, current %.4f mA"
          % (label, v0, RS * i0, i0))
    print("%s, after: device %.4f V, series drop %.4f V, current %.4f mA"
          % (label, v1, RS * i1, i1))

# Continuous resistance: d ln(R)/dU = -/+ GAIN * (device overvoltage).
GAIN = 1.0e5  # switching rate divided by sweep rate, in 1/V^2


def crossing_event(target, terminal):
    def event(source, y):
        return y[0] - np.log(target)
    event.terminal = terminal
    return event


def gradual_sweep(r_start, direction, span, targets, max_step):
    def rate(source, y):
        r = np.exp(y[0])
        return [direction * GAIN * max(source * r / (r + RS) - VTH, 0.0)]
    events = [crossing_event(t, t == targets[-1]) for t in targets]
    result = solve_ivp(rate, span, [np.log(r_start)], events=events,
                       max_step=max_step, rtol=1e-6, atol=1e-8)
    assert result.success and all(len(t) > 0 for t in result.t_events)
    return [t[0] for t in result.t_events]


set_targets = [99.0, 2.0, RL]
set_points = gradual_sweep(RH, -1, (1.0, 2.1), set_targets, 1e-3)
for resistance, source in zip(set_targets, set_points):
    # Held at threshold: R = RS * VTH / (source - VTH).
    assert abs(source - (VTH + RS * VTH / resistance)) < 1e-3
    print("Gradual set: R falls to %.0f kOhm at source %.4f V"
          % (resistance, source))
reset_points = gradual_sweep(RL, 1, (1.999, 2.01), [1.01, RH], 1e-5)
assert abs(reset_points[0] - u_reset) < 1e-3
assert 0 < reset_points[1] - u_reset < 2e-3
print("Gradual reset: R rises to %.2f kOhm at %.5f V, to %.0f kOhm at %.5f V"
      % (1.01, reset_points[0], RH, reset_points[1]))

# Neglected: nonlinear high state and heated metallic low state.
V_SINH = 0.4      # V, rough
R_THERMAL = 300.0  # K/mW, rough
TEMP_COEFF = 1e-3  # 1/K, rough


def high_current(v):
    return V_SINH / RH * np.sinh(v / V_SINH)


def hot_resistance(v):
    heating = TEMP_COEFF * R_THERMAL * v**2
    return (RL + np.sqrt(RL**2 + 4 * RL * heating)) / 2


def hot_current(v):
    return v / hot_resistance(v)


def source_at_threshold(current):
    """Raise the source until the solved device voltage equals VTH."""
    def device_voltage(source):
        return brentq(lambda v: v + RS * current(v) - source, 0, source)
    return brentq(lambda source: device_voltage(source) - VTH, 0.5, 3)


u_sinh, u_hot = source_at_threshold(high_current), source_at_threshold(hot_current)
assert abs(u_sinh - (VTH + RS * high_current(VTH))) < 1e-8
assert abs(u_hot - (VTH + RS * hot_current(VTH))) < 1e-8
r_hot = hot_resistance(VTH)
temp_rise = R_THERMAL * VTH**2 / r_hot
assert abs(r_hot - RL * (1 + TEMP_COEFF * temp_rise)) < 1e-12
print("Sinh high state, scale %.1f V: R at 1 V = %.1f kOhm, set at %.4f V"
      % (V_SINH, VTH / high_current(VTH), u_sinh))
print("Heating inputs: %.0f K/mW, temperature coefficient %.4f per K"
      % (R_THERMAL, TEMP_COEFF))
print("Hot low state: rise %.0f K, R = %.3f kOhm, reset at %.3f V"
      % (temp_rise, r_hot, u_hot))

# Neglected: switching rate proportional to exp(device voltage / V_KIN).
V_KIN = 0.04  # V, rough


def switching_dose(source, fraction, ramp):
    value, _ = quad(lambda u: np.exp((fraction * u - VTH) / V_KIN), 0, source,
                    limit=200)
    return value / ramp


reference_dose = switching_dose(VTH, 1.0, 1.0)
print("Kinetic voltage scale: %.2f V; V_th defined without Rs" % V_KIN)
for label, r_before in [("set", RH), ("reset", RL)]:
    fraction = r_before / (r_before + RS)
    found = []
    for ramp in (1.0, 10.0):
        u = brentq(lambda s: switching_dose(s, fraction, ramp)
                   - reference_dose, 0.5, 3)
        formula = (VTH + V_KIN * np.log(ramp * fraction)) / fraction
        assert abs(u - formula) < 1e-6
        found.append(u)
    print("Kinetic %s: %.4f V at same source ramp, +%.4f V per decade faster"
          % (label, found[0], found[1] - found[0]))

# Neglected: parasitic capacitance across the device.
CAP, FAST_RAMP = 1.0, 0.1  # pF and V/ns
print("Capacitance: %.0f pF; fast ramp: %.1f V/ns" % (CAP, FAST_RAMP))
for label, r_before in [("set", RH), ("reset", RL)]:
    def reaches_threshold(t, y):
        return y[0] - VTH
    reaches_threshold.terminal = True
    run = solve_ivp(lambda t, y: [((FAST_RAMP * t - y[0]) / RS
                                   - y[0] / r_before) / CAP],
                    (0, 40), [0.0], events=reaches_threshold,
                    rtol=1e-9, atol=1e-11, max_step=0.1)
    u_fast = FAST_RAMP * run.t_events[0][0]
    tau = CAP * RS * r_before / (RS + r_before)
    assert abs(u_fast - apparent(VTH, r_before, RS) - FAST_RAMP * tau) < 1e-5
    print("Fast-ramp %s: %.4f V (time constant %.3f ns); lag at 1 V/s %.1e V"
          % (label, u_fast, tau, 1e-9 * tau))
print("Capacitor discharge at abrupt set: initial device current %.2f mA"
      % (VTH / RL))

# Neglected: threshold spread and field after reset.
SPREAD, FILM, GAP = 0.1, 5.0, 2.0  # V, nm, nm; rough
print("Intrinsic spread %.1f V becomes %.3f V (set), %.3f V (reset)"
      % (SPREAD, apparent(SPREAD, RH, RS), apparent(SPREAD, RL, RS)))
v_after_reset, _ = solve_circuit(u_reset, RH, RS)
print("After reset: %.2f MV/cm over %.0f nm film, %.2f MV/cm over %.0f nm gap"
      % (10 * v_after_reset / FILM, FILM, 10 * v_after_reset / GAP, GAP))

print("every check passed")
```

Running it gives:

```
Inputs: RL = 1 kOhm, RH = 100 kOhm, Rs = 1 kOhm, V_th = 1 V
Sweep step: 0.5 mV
Sweep RL=1 RH=100 Rs=1 kOhm, Vset=1 Vreset=1 V: 1.0100, 2.0000 V
Sweep RL=1 RH=100 Rs=0 kOhm, Vset=1 Vreset=1 V: 1.0000, 1.0000 V
Sweep RL=2 RH=50 Rs=3 kOhm, Vset=0.8 Vreset=0.6 V: 0.8485, 1.5000 V
Sweep RL=5 RH=20 Rs=2 kOhm, Vset=1.2 Vreset=0.9 V: 1.3200, 1.2600 V
Formula: apparent set = 1.01 V, reset magnitude = 2.00 V
set, before: device 1.0000 V, series drop 0.0100 V, current 0.0100 mA
set, after: device 0.5050 V, series drop 0.5050 V, current 0.5050 mA
reset, before: device 1.0000 V, series drop 1.0000 V, current 1.0000 mA
reset, after: device 1.9802 V, series drop 0.0198 V, current 0.0198 mA
Gradual set: R falls to 99 kOhm at source 1.0105 V
Gradual set: R falls to 2 kOhm at source 1.5000 V
Gradual set: R falls to 1 kOhm at source 2.0000 V
Gradual reset: R rises to 1.01 kOhm at 2.00012 V, to 100 kOhm at 2.00026 V
Sinh high state, scale 0.4 V: R at 1 V = 41.3 kOhm, set at 1.0242 V
Heating inputs: 300 K/mW, temperature coefficient 0.0010 per K
Hot low state: rise 242 K, R = 1.242 kOhm, reset at 1.805 V
Kinetic voltage scale: 0.04 V; V_th defined without Rs
Kinetic set: 1.0096 V at same source ramp, +0.0930 V per decade faster
Kinetic reset: 1.9445 V at same source ramp, +0.1842 V per decade faster
Capacitance: 1 pF; fast ramp: 0.1 V/ns
Fast-ramp set: 1.1090 V (time constant 0.990 ns); lag at 1 V/s 9.9e-10 V
Fast-ramp reset: 2.0500 V (time constant 0.500 ns); lag at 1 V/s 5.0e-10 V
Capacitor discharge at abrupt set: initial device current 1.00 mA
Intrinsic spread 0.1 V becomes 0.101 V (set), 0.200 V (reset)
After reset: 3.96 MV/cm over 5 nm film, 9.90 MV/cm over 2 nm gap
every check passed
```
